# Backward Monte Carlo for the phonon temperature at a very small detector: a numerical check

```python
"""Adjoint Monte Carlo for the temperature rise at a very small detector.

Result under test: the steady rise T at a detector equals the mean, over
phonon trajectories launched backward from it, of the time integral of
Q*share[j]/capacity[j] along the path (j = group occupied at that moment).
Launch probability of group j: capacity[j]/sum(capacity). After scattering:
proportional to capacity[j]/lifetime[j]. Directions are isotropic.
Q: heat source density; share[j]: fraction of it given to group j.
The top wall (z=0) is adiabatic; the bottom contact transmits to a sink at
zero rise with a fixed probability and otherwise reflects diffusely.

Working units: nm, ps, K; capacity in 1e6 J/(m3 K); Q in 1e18 W/m3.
Then Q/capacity is in K/ps, conductivity in W/(m K), and contact
conductance in 1e9 W/(m2 K).
"""
import numpy as np
from scipy.special import expn
from scipy import constants

rng = np.random.default_rng(20241)
THICKNESS = 100.0
SOURCE_DEPTH = 20.0
Q = 1.0
T0 = 300.0
capacity = np.array([0.05, 0.40, 0.70, 0.50])
speed = np.array([6.0, 5.0, 3.0, 1.0])
lifetime = np.array([80.0, 20.0, 8.0, 3.0])
medium = (capacity, speed, lifetime)
C_total = capacity.sum()
launch_share = capacity / C_total
scatter_share = capacity / lifetime / np.sum(capacity / lifetime)
slow_share = np.array([0.0, 0.0, 0.0, 1.0])
SPECULARITY, TRANSMISSION = 0.5, 0.3


def unit_vectors(cosine):
    """Directions with given z cosine and random azimuth."""
    angle = 2 * np.pi * rng.random(cosine.size)
    sine = np.sqrt(1 - cosine**2)
    return np.array([sine * np.cos(angle), sine * np.sin(angle), cosine])


def launch(number, low, high, probability):
    low, high = np.array(low, float), np.array(high, float)
    position = low[:, None] + (high - low)[:, None] * rng.random((3, number))
    group = rng.choice(len(probability), size=number, p=probability)
    return position, group


def fly(position, group, material, boxes, specularity, transmission):
    """Follow trajectories to the sink; return time[path, box, group]."""
    heat, velocity, tau = material
    cdf = np.cumsum(heat / tau)
    cdf /= cdf[-1]
    number = group.size
    dwell = np.zeros((number, len(boxes), len(heat)))
    ids = np.arange(number)
    r, group = position.copy(), group.copy()
    direction = unit_vectors(1 - 2 * rng.random(number))
    left = (velocity * tau)[group] * rng.exponential(size=number)
    while ids.size:
        upward = direction[2] < 0
        wall = np.where(upward, -r[2], THICKNESS - r[2]) / direction[2]
        hit = wall < left
        step = np.where(hit, wall, left)
        for b, (low, high) in enumerate(boxes):
            first = (np.array(low, float)[:, None] - r) / direction
            second = (np.array(high, float)[:, None] - r) / direction
            enter = np.maximum(np.minimum(first, second).max(axis=0), 0)
            leave = np.minimum(np.maximum(first, second).min(axis=0), step)
            inside = np.maximum(leave - enter, 0)
            dwell[ids, b, group] += inside / velocity[group]
        r += direction * step
        left -= step
        s = np.flatnonzero(~hit)
        group[s] = np.searchsorted(cdf, rng.random(s.size))
        left[s] = (velocity * tau)[group[s]] * rng.exponential(size=s.size)
        direction[:, s] = unit_vectors(1 - 2 * rng.random(s.size))
        top = np.flatnonzero(hit & upward)
        r[2, top] = 0.0
        direction[2, top] *= -1
        rough = top[rng.random(top.size) >= specularity]
        direction[:, rough] = unit_vectors(np.sqrt(rng.random(rough.size)))
        bottom = np.flatnonzero(hit & ~upward)
        r[2, bottom] = THICKNESS
        absorbed = rng.random(bottom.size) < transmission
        back = bottom[~absorbed]
        direction[:, back] = unit_vectors(-np.sqrt(rng.random(back.size)))
        if absorbed.any():
            keep = np.ones(ids.size, bool)
            keep[bottom[absorbed]] = False
            ids, group, left = ids[keep], group[keep], left[keep]
            r, direction = r[:, keep], direction[:, keep]
    return dwell


def mean_error(score):
    return score.mean(), score.std(ddof=1) / np.sqrt(score.size)


def slab_reference(tau, specularity, transmission, cells):
    """Deterministic T and scattering temperature at 8 < z < 12 nm for a
    laterally infinite source in the slow group (integral equation)."""
    edges = np.linspace(0, THICKNESS, cells + 1)
    z = 0.5 * (edges[1:] + edges[:-1])
    source = (z < SOURCE_DEPTH).astype(float)
    kernels = []
    for path in speed * tau:
        a, b, x, H = edges[:-1] / path, edges[1:] / path, z / path, THICKNESS / path

        def primitive(u):
            return 0.5 * np.sign(u) * (1 - expn(2, np.abs(u)))
        X = x[:, None]
        direct = primitive(b - X) - primitive(a - X)
        image = 0.5 * (expn(2, X + a) - expn(2, X + b))
        to_top = 2 * (expn(3, a) - expn(3, b))
        to_bottom = 2 * (expn(3, H - b) - expn(3, H - a)
                         + specularity * (expn(3, H + a) - expn(3, H + b)))
        from_top = 0.5 * expn(2, x)
        from_bottom = 0.5 * (expn(2, H - x) + specularity * expn(2, H + x))
        cross, twice = 2 * expn(3, H), 2 * expn(3, 2 * H)
        diffuse, reflect = 1 - specularity, 1 - transmission
        system = np.array([[1, -diffuse * cross],
                           [-reflect * cross, 1 - reflect * specularity * twice]])
        walls = np.linalg.solve(system, np.array([diffuse * to_top,
                                                  reflect * to_bottom]))
        kernels.append(direct + specularity * image
                       + np.outer(from_top, walls[0])
                       + np.outer(from_bottom, walls[1]))
    weight = capacity / tau / np.sum(capacity / tau)
    extra = [tau[j] * Q * slow_share[j] / capacity[j] * source for j in range(4)]
    matrix = np.eye(cells) - sum(weight[j] * kernels[j] for j in range(4))
    right = sum(weight[j] * kernels[j] @ extra[j] for j in range(4))
    scattering_T = np.linalg.solve(matrix, right)
    energy_T = sum(launch_share[j] * kernels[j] @ (scattering_T + extra[j])
                   for j in range(4))
    chosen = (z > 8) & (z < 12)
    return energy_T[chosen].mean(), scattering_T[chosen].mean()


def fourier_rise(kappa, conductance, half_width, depth, offset, z):
    """Heat-equation rise below a square block, at lateral distance offset."""
    dk = 0.003
    k1 = (np.arange(400) + 0.5) * dk
    shape = 2 * np.sin(k1 * half_width) / k1
    k = np.hypot(k1[:, None], k1[None, :])
    ratio = conductance / kappa
    lower = np.cosh(k * (THICKNESS - z)) + ratio / k * np.sinh(k * (THICKNESS - z))
    wronskian = k * np.sinh(k * THICKNESS) + ratio * np.cosh(k * THICKNESS)
    green = np.sinh(k * depth) / k * lower / (kappa * wronskian)
    plane = (shape * np.cos(k1 * offset))[:, None] * shape[None, :]
    return Q * np.sum(plane * green) * dk**2 / np.pi**2


print("Phonon groups: C [MJ/m3K], v [km/s], tau [ps], path [nm]")
for j in range(4):
    print(f"  {j+1}: {capacity[j]:.2f} {speed[j]:.1f} {lifetime[j]:.0f}"
          f" {speed[j]*lifetime[j]:.0f}; launch {launch_share[j]:.4f},"
          f" scatter {scatter_share[j]:.4f}")
kappa = np.sum(capacity * speed**2 * lifetime) / 3
contact = TRANSMISSION * np.sum(capacity * speed) / 4 / (1 - TRANSMISSION / 2)
print(f"Total heat capacity: {C_total:.2f} MJ/(m3 K)")
print(f"Bulk conductivity: {kappa:.1f} W/(m K)")
print(f"Film thickness: {THICKNESS:.0f} nm; sink temperature: {T0:.0f} K")
print(f"Top specularity: {SPECULARITY}; contact transmission: {TRANSMISSION}")
print(f"Contact resistance (diffusive estimate): {1/contact:.2f} m2 K/GW")

# Slab test: both temperatures against the deterministic integral equation.
infinite_source = [([-np.inf, -np.inf, 0], [np.inf, np.inf, SOURCE_DEPTH])]
print("Slab test, detector 8-12 nm deep [K]:")
for spec, trans in ((SPECULARITY, TRANSMISSION), (0.0, 1.0)):
    start, first_group = launch(20000, [0, 0, 8], [0, 0, 12], launch_share)
    time = fly(start, first_group, medium, infinite_source, spec, trans)
    score = np.sum(time[:, 0] * Q * slow_share / capacity, axis=1)
    T_mc, T_err = mean_error(score)
    reweighted = score * (scatter_share / launch_share)[first_group]
    S_mc, S_err = mean_error(reweighted)
    T_ref, S_ref = slab_reference(lifetime, spec, trans, 200)
    T_coarse, _ = slab_reference(lifetime, spec, trans, 100)
    print(f"  specularity {spec}, transmission {trans}:")
    print(f"    T: MC {T_mc:.2f} +- {T_err:.2f}, reference {T_ref:.2f}")
    print(f"    scattering T: MC {S_mc:.2f} +- {S_err:.2f}, reference {S_ref:.2f}")
    print(f"    mesh shift of reference T: {abs(T_ref-T_coarse):.4f} K")
    assert abs(T_ref - T_coarse) < 0.005 * T_ref
    assert abs(T_mc - T_ref) < 4 * T_err + 0.002 * T_ref
    assert abs(S_mc - S_ref) < 4 * S_err + 0.002 * S_ref
# In the last case the two launch rules must give distinct temperatures.
assert abs(T_mc - S_ref) > 5 * T_err

# Short free paths in three dimensions must reproduce the heat equation.
grey_path = 10.0
grey = (np.array([C_total]), np.array([3.0]), np.array([grey_path / 3.0]))
start, first_group = launch(15000, [0, 0, 60], [0, 0, 60], [1.0])
time = fly(start, first_group, grey, [([-80, -80, 0], [80, 80, 30])], 1.0, 1.0)
grey_mc, grey_err = mean_error(time[:, 0, 0] * Q / C_total)
grey_kappa = C_total * 3.0 * grey_path / 3
grey_fourier = fourier_rise(grey_kappa, grey_kappa / (0.7104 * grey_path),
                            80.0, 30.0, 0.0, 60.0)
print(f"Diffusive test, free path {grey_path:.0f} nm [K]:"
      f" MC {grey_mc:.2f} +- {grey_err:.2f}, Fourier {grey_fourier:.2f}")
# 1.5 percent allows for the remaining finite-path corrections.
assert abs(grey_mc - grey_fourier) < 4 * grey_err + 0.015 * grey_fourier

# Worked example: two hot blocks and a small cube below the first one.
block_A = ([-30, -30, 0], [30, 30, SOURCE_DEPTH])
block_B = ([120, -30, 0], [180, 30, SOURCE_DEPTH])
block_volume = 60 * 60 * SOURCE_DEPTH
power = Q * 1e18 * block_volume * 1e-27


def cube(side):
    h = side / 2
    return [-h, -h, 30 - h], [h, h, 30 + h]


adjoint = {}
for side, number in ((16, 15000), (4, 40000), (0, 15000)):
    start, first_group = launch(number, *cube(side), launch_share)
    adjoint[side] = fly(start, first_group, medium, [block_A, block_B],
                        SPECULARITY, TRANSMISSION)
slow_rate = Q * slow_share / capacity
from_A = {side: np.sum(t[:, 0] * slow_rate, axis=1) for side, t in adjoint.items()}
main = adjoint[4]
from_B = np.sum(main[:, 1] * slow_rate, axis=1)
A_mc, A_err = mean_error(from_A[4])
B_mc, B_err = mean_error(from_B)
total_mc, total_err = mean_error(from_A[4] + from_B)
thermal_mc, thermal_err = mean_error(np.sum(main, axis=(1, 2)) * Q / C_total)
fourier_A = fourier_rise(kappa, contact, 30.0, SOURCE_DEPTH, 0.0, 30.0)
fourier_B = fourier_rise(kappa, contact, 30.0, SOURCE_DEPTH, 150.0, 30.0)
fourier_total = fourier_A + fourier_B
print(f"Source density: {Q:.1f} W/um3; power per block: {power*1e6:.1f} uW")
print("Rise at the 4 nm detector, 30 nm deep [K], slow-group heating:")
print(f"  from block A: {A_mc:.3f} +- {A_err:.3f}; hit by"
      f" {100*np.mean(main[:, 0].sum(axis=1) > 0):.1f} % of paths")
print(f"  from block B: {B_mc:.3f} +- {B_err:.3f}; hit by"
      f" {100*np.mean(main[:, 1].sum(axis=1) > 0):.1f} % of paths")
print(f"  total: {total_mc:.3f} +- {total_err:.3f}")
print(f"  total, thermal source spectrum: {thermal_mc:.3f} +- {thermal_err:.3f}")
print(f"  Fourier: A {fourier_A:.3f}, B {fourier_B:.3f}, total {fourier_total:.3f}")
print(f"  ratio of adjoint total to Fourier: {total_mc/fourier_total:.3f}")
assert total_mc - fourier_total > 4 * total_err

# Forward trajectories from block A, scored in detectors of two sizes.
start, first_group = launch(30000, *block_A, slow_share)
forward_time = fly(start, first_group, medium,
                   [cube(16), cube(4), block_A, block_B],
                   SPECULARITY, TRANSMISSION).sum(axis=2)
forward = {}
print("Forward and backward estimates for block A:")
for b, side in enumerate((16, 4)):
    forward[side] = forward_time[:, b] * Q * block_volume / (C_total * side**3)
    F_mc, F_err = mean_error(forward[side])
    R_mc, R_err = mean_error(from_A[side])
    need_forward = 1e4 * forward[side].var(ddof=1) / R_mc**2
    need_adjoint = 1e4 * from_A[side].var(ddof=1) / R_mc**2
    print(f"  side {side} nm: forward {F_mc:.3f} +- {F_err:.3f} K,"
          f" backward {R_mc:.3f} +- {R_err:.3f} K")
    print(f"    paths for 1 % error: forward {need_forward:.2e},"
          f" backward {need_adjoint:.2e}")
    assert abs(F_mc - R_mc) < 4 * np.hypot(F_err, R_err)
growth = forward[4].var() / forward[16].var()
spread = {side: score.std(ddof=1) for side, score in from_A.items()}
point_mc, point_err = mean_error(from_A[0])
print(f"  forward variance growth, side 16 to 4 nm: {growth:.1f}")
print(f"  backward score spread at 16, 4, 0 nm [K]:"
      f" {spread[16]:.2f}, {spread[4]:.2f}, {spread[0]:.2f}")
print(f"  point detector: {point_mc:.3f} +- {point_err:.3f} K")
# Limits 4 (short paths) and 16 (long paths), widened by 25 % sampling noise.
assert 3 < growth < 20
assert max(spread.values()) / min(spread.values()) < 1.25

# Size of neglected effects for the numbers of this example.
block_rise = Q / C_total * forward_time[:, 2:].sum(axis=1).mean()
cold, _ = slab_reference(lifetime, SPECULARITY, TRANSMISSION, 200)
hot, _ = slab_reference(lifetime / (1 + block_rise / T0),
                        SPECULARITY, TRANSMISSION, 200)
metal_kappa = 200.0
footprint = (60 + 2 * THICKNESS) * (210 + 2 * THICKNESS)
radius = np.sqrt(footprint / np.pi)
sink_rise = 2 * power / (4 * metal_kappa * radius * 1e-9)
wavelength = constants.h * speed.max() * 1e3 / (constants.k * T0) * 1e9
print("Neglected effects:")
print(f"  mean rise in block A: {block_rise:.2f} K")
print(f"  slab T change if lifetimes fall as 1/T: {100*(hot/cold-1):.2f} %")
print(f"  rise of metal sink ({metal_kappa:.0f} W/mK, isothermal disc, radius"
      f" {radius:.0f} nm): {sink_rise:.2f} K")
print(f"  thermal wavelength h*v/(k*T), fastest group: {wavelength:.2f} nm")
print("all tests passed")
```

Output:

```
Phonon groups: C [MJ/m3K], v [km/s], tau [ps], path [nm]
  1: 0.05 6.0 80 480; launch 0.0303, scatter 0.0023
  2: 0.40 5.0 20 100; launch 0.2424, scatter 0.0728
  3: 0.70 3.0 8 24; launch 0.4242, scatter 0.3184
  4: 0.50 1.0 3 3; launch 0.3030, scatter 0.6065
Total heat capacity: 1.65 MJ/(m3 K)
Bulk conductivity: 132.0 W/(m K)
Film thickness: 100 nm; sink temperature: 300 K
Top specularity: 0.5; contact transmission: 0.3
Contact resistance (diffusive estimate): 2.31 m2 K/GW
Slab test, detector 8-12 nm deep [K]:
  specularity 0.5, transmission 0.3:
    T: MC 87.89 +- 0.70, reference 87.83
    scattering T: MC 95.37 +- 1.01, reference 95.01
    mesh shift of reference T: 0.0473 K
  specularity 0.0, transmission 1.0:
    T: MC 47.42 +- 0.41, reference 47.20
    scattering T: MC 54.50 +- 0.60, reference 54.41
    mesh shift of reference T: 0.0019 K
Diffusive test, free path 10 nm [K]: MC 39.92 +- 0.53, Fourier 39.52
Source density: 1.0 W/um3; power per block: 72.0 uW
Rise at the 4 nm detector, 30 nm deep [K], slow-group heating:
  from block A: 7.296 +- 0.091; hit by 53.0 % of paths
  from block B: 0.720 +- 0.030; hit by 6.1 % of paths
  total: 8.016 +- 0.095
  total, thermal source spectrum: 7.426 +- 0.060
  Fourier: A 2.481, B 0.528, total 3.009
  ratio of adjoint total to Fourier: 2.664
Forward and backward estimates for block A:
  side 16 nm: forward 7.284 +- 0.158 K, backward 7.111 +- 0.142 K
    paths for 1 % error: forward 1.49e+05, backward 6.00e+04
  side 4 nm: forward 6.843 +- 0.580 K, backward 7.296 +- 0.091 K
    paths for 1 % error: forward 1.90e+06, backward 6.20e+04
  forward variance growth, side 16 to 4 nm: 13.4
  backward score spread at 16, 4, 0 nm [K]: 17.42, 18.16, 17.71
  point detector: 7.136 +- 0.145 K
Neglected effects:
  mean rise in block A: 16.16 K
  slab T change if lifetimes fall as 1/T: 0.86 %
  rise of metal sink (200 W/mK, isothermal disc, radius 184 nm): 0.98 K
  thermal wavelength h*v/(k*T), fastest group: 0.96 nm
all tests passed
```
